# Biaxial Modulus and Normal Strain of a c-Plane Wurtzite Film

## An isotropic film

Consider first an elastically isotropic film on a thick substrate. The substrate stretches the film by the same strain $\varepsilon$ along two perpendicular in-plane directions, 1 and 2, while nothing pulls on its top face. By isotropy the two in-plane stresses have a common value $\sigma$, and the stress along the normal, direction 3, is zero. With Young modulus $Y$ and Poisson ratio $\nu$, each in-plane stress lengthens the film along its own direction and shortens it along the other two:

$$
\varepsilon=\frac{\sigma-\nu\sigma}{Y},\qquad
\varepsilon_{33}=\frac{-\nu\sigma-\nu\sigma}{Y}. \tag{1}
$$

Solving the first relation for $\sigma$ and inserting it in the second gives

$$
\sigma=\frac{Y}{1-\nu}\,\varepsilon,\qquad
\varepsilon_{33}=-\frac{2\nu}{1-\nu}\,\varepsilon. \tag{2}
$$

The film is stiffer than a bar pulled along one direction when $\nu>0$, because each stress must also overcome the contraction caused by the other. The free normal direction responds to both stresses, hence the factor 2.

A wurtzite crystal has different stiffnesses along and across its $c$ axis. When that axis is the film normal, the two numbers in (2) are replaced by

$$
M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}},\qquad
R=-\frac{2C_{13}}{C_{33}}, \tag{3}
$$

where $\sigma_{11}=\sigma_{22}=M\varepsilon$ and $\varepsilon_{33}=R\varepsilon$. The number $M$ is the biaxial modulus and $R$ is the normal strain per unit in-plane strain.

## Conventions and boundary conditions

Strains are small and measured from the relaxed film. If $a_f$ is its relaxed in-plane lattice parameter and $a_s$ that of the substrate, a coherent film has

$$
\varepsilon_{11}=\varepsilon_{22}=\varepsilon=\frac{a_s-a_f}{a_f},\qquad
\varepsilon_{12}=0. \tag{4}
$$

Tensile strain and stress are positive. The substrate is taken as rigid, and the region considered is far from the film edges compared with the film thickness.

In Voigt notation the indices 1 to 6 stand for 11, 22, 33, 23, 13, 12. The shear strains are doubled, so that $\varepsilon_4=2\varepsilon_{23}$, $\varepsilon_5=2\varepsilon_{13}$ and $\varepsilon_6=2\varepsilon_{12}$. Hooke's law and the energy per unit volume are

$$
\sigma_I=\sum_J C_{IJ}\varepsilon_J,\qquad
u=\frac12\sum_{IJ}C_{IJ}\varepsilon_I\varepsilon_J,\qquad C_{IJ}=C_{JI}. \tag{5}
$$

The $C_{IJ}$ are static stiffnesses: the atoms within the unit cell have moved to their equilibrium positions at the given strain. A stable crystal has $u>0$ for every nonzero strain. Wurtzite is also piezoelectric, so an electrical condition must be named. Until it is changed below, the electric field in the film is held fixed, and the $C_{IJ}$ are the constants for that condition.

The stress in a uniformly strained film does not depend on position. It must vanish on the top face in all components that act across that face, so throughout the film

$$
\sigma_{13}=\sigma_{23}=\sigma_{33}=0. \tag{6}
$$

The substrate fixes the three in-plane strains in (4). It leaves $\varepsilon_{33}$, $\varepsilon_{13}$ and $\varepsilon_{23}$ free, since lattice planes parallel to the interface can move apart or slide over one another without changing their own dimensions. The three conditions (6) determine these three strains.

## What the crystal symmetry does

Let $Q$ be a rotation by an angle $\theta$ about axis 3. It turns a stress $\sigma$ into $\sigma'=Q\sigma Q^{T}$. Define $m=(1,i,0)$. Multiplying this row by the rotation matrix gives

$$
mQ=(\cos\theta+i\sin\theta,\;-\sin\theta+i\cos\theta,\;0)=e^{i\theta}m. \tag{7}
$$

The combination $\sigma_{13}+i\sigma_{23}$ contains one factor of $m$, and $\sigma_{11}-\sigma_{22}+2i\sigma_{12}=\sum_{ij}m_im_j\sigma_{ij}$ contains two. Therefore

$$
\begin{aligned}
\sigma'_{13}+i\sigma'_{23}&=e^{i\theta}(\sigma_{13}+i\sigma_{23}),\\
\sigma'_{11}-\sigma'_{22}+2i\sigma'_{12}&=e^{2i\theta}(\sigma_{11}-\sigma_{22}+2i\sigma_{12}).
\end{aligned} \tag{8}
$$

In wurtzite a rotation by $60^\circ$, combined with a shift along $c$, maps the crystal onto itself. The shift has no effect on the response to a uniform strain. Now apply a strain $\mathrm{diag}(\varepsilon,\varepsilon,\varepsilon_{33})$. The rotation changes neither the crystal nor this strain, so it cannot change the stress: $\sigma'=\sigma$. For $\theta=60^\circ$ neither phase factor in (8) equals 1, and both combinations must vanish:

$$
\sigma_{13}=\sigma_{23}=\sigma_{12}=0,\qquad \sigma_{11}=\sigma_{22}. \tag{9}
$$

This restricts the stiffnesses. For the strain $\mathrm{diag}(1,1,0)$, Hooke's law gives $\sigma_{11}=C_{11}+C_{12}$ and $\sigma_{22}=C_{12}+C_{22}$, hence $C_{22}=C_{11}$. For $\mathrm{diag}(0,0,1)$ it gives $\sigma_{11}=C_{13}$ and $\sigma_{22}=C_{23}$, hence $C_{23}=C_{13}$.

The argument needs only that $e^{i\theta}$ and $e^{2i\theta}$ differ from 1. Threefold and fourfold axes along the normal also satisfy this, so (3) applies to them too. A twofold axis has $e^{2i\theta}=1$, and the in-plane stresses may then differ.

## The modulus and the normal strain

With these equalities, the stresses for the strain $\mathrm{diag}(\varepsilon,\varepsilon,\varepsilon_{33})$ are

$$
\sigma_{11}=\sigma_{22}=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{33}, \tag{10}
$$

$$
\sigma_{33}=2C_{13}\varepsilon+C_{33}\varepsilon_{33}. \tag{11}
$$

The factor 2 in (11) counts the two in-plane strains, each of which pushes on the normal direction through $C_{13}$. Setting $\sigma_{33}=0$ yields

$$
\varepsilon_{33}=-\frac{2C_{13}}{C_{33}}\,\varepsilon=R\varepsilon. \tag{12}
$$

Inserting this in (10),

$$
\sigma_{11}=(C_{11}+C_{12})\varepsilon
+C_{13}\left(-\frac{2C_{13}}{C_{33}}\varepsilon\right)
=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)\varepsilon
=M\varepsilon. \tag{13}
$$

The normal shear strains were set to zero in this solution, and it remains to show that no other solution exists. Suppose two states share the in-plane strains (4) and both satisfy (6). Their difference $\delta\varepsilon$ has no in-plane components, and the difference in stress $\delta\sigma$ has no component with an index 3. Every term of $\sum_{ij}\delta\sigma_{ij}\delta\varepsilon_{ij}$ therefore contains a zero factor. This sum is twice the elastic energy of the strain $\delta\varepsilon$, which is positive unless $\delta\varepsilon=0$. The two states are the same.

For $C_{13}>0$, a compressed film expands along its normal and a stretched film contracts. If $C_{13}=0$, the normal direction does not respond, and $M=C_{11}+C_{12}$. The same modulus is approached when $C_{33}$ grows at fixed $C_{13}$, because the normal strain is then suppressed.

The isotropic result follows from (3) with

$$
C_{11}=C_{33}=\frac{Y(1-\nu)}{(1+\nu)(1-2\nu)},\qquad
C_{12}=C_{13}=\frac{Y\nu}{(1+\nu)(1-2\nu)}. \tag{14}
$$

The ratio $C_{13}/C_{33}=\nu/(1-\nu)$ gives $R=-2\nu/(1-\nu)$ at once. For the modulus, $C_{11}+C_{12}=Y/[(1+\nu)(1-2\nu)]$, and

$$
M=\frac{Y}{(1+\nu)(1-2\nu)}\left[1-\frac{2\nu^2}{1-\nu}\right]
=\frac{Y}{(1+\nu)(1-2\nu)}\,\frac{(1+\nu)(1-2\nu)}{1-\nu}
=\frac{Y}{1-\nu}. \tag{15}
$$

The middle step uses $1-\nu-2\nu^2=(1+\nu)(1-2\nu)$. Both parts of (2) are recovered.

## The same result from the energy

The energy density is half the sum of stress times strain. From (10) and (11),

$$
\begin{aligned}
u&=\tfrac12\left(2\sigma_{11}\varepsilon+\sigma_{33}\varepsilon_{33}\right)\\
&=(C_{11}+C_{12})\varepsilon^2+C_{13}\varepsilon\varepsilon_{33}
+C_{13}\varepsilon\varepsilon_{33}+\tfrac12C_{33}\varepsilon_{33}^2\\
&=M\varepsilon^2+\tfrac12C_{33}\left(\varepsilon_{33}+\frac{2C_{13}}{C_{33}}\varepsilon\right)^2.
\end{aligned} \tag{16}
$$

To check the last line, expand the square: its cross term is $2C_{13}\varepsilon\varepsilon_{33}$, and its $\varepsilon^2$ term is $2C_{13}^2\varepsilon^2/C_{33}$, which cancels the negative term in $M\varepsilon^2$.

Stability requires $C_{33}>0$, so the minimum over $\varepsilon_{33}$ lies at $R\varepsilon$, where $u=M\varepsilon^2$. There is no factor $\tfrac12$, because two equal stresses each contribute $\tfrac12M\varepsilon^2$. Since this energy must be positive, $M>0$. Since $2C_{13}^2/C_{33}\ge0$, relaxation along the normal can never raise the modulus above $C_{11}+C_{12}$.

The compliances $S_{IJ}$, the elements of the inverse stiffness matrix, give a shorter form. With stresses $\sigma_{11}=\sigma_{22}=\sigma$ and all others zero, $\varepsilon=(S_{11}+S_{12})\sigma$ and $\varepsilon_{33}=2S_{13}\sigma$. This is the state already found, so

$$
M=\frac{1}{S_{11}+S_{12}},\qquad R=\frac{2S_{13}}{S_{11}+S_{12}}. \tag{17}
$$

## Unequal strains and another orientation

Some films are strained unequally along their two in-plane directions. To treat them, two more symmetries of wurtzite are needed. A rotation by $180^\circ$ about $c$ reverses $\varepsilon_{13}$ and $\varepsilon_{23}$ but leaves normal strains alone, so these shears cannot couple to normal strains. With axis 2 perpendicular to a mirror plane that contains $c$, the reflection reverses $\varepsilon_{12}$, which therefore cannot couple to normal strains either.

For a $c$-plane film with $\varepsilon_{11}\ne\varepsilon_{22}$ and $\varepsilon_{12}=0$, the free face now gives $\varepsilon_{33}=-C_{13}(\varepsilon_{11}+\varepsilon_{22})/C_{33}$. Adding and subtracting the two in-plane stresses,

$$
\begin{aligned}
\sigma_{11}+\sigma_{22}&=(C_{11}+C_{12})(\varepsilon_{11}+\varepsilon_{22})+2C_{13}\varepsilon_{33}
=M(\varepsilon_{11}+\varepsilon_{22}),\\
\sigma_{11}-\sigma_{22}&=(C_{11}-C_{12})(\varepsilon_{11}-\varepsilon_{22}).
\end{aligned} \tag{18}
$$

Thus $M$ still relates the mean stress to the mean strain, but the difference between the stresses is governed by another stiffness.

An $m$-plane film has its normal in the basal plane, here along axis 1, and contains the $c$ axis in its surface. For comparison at equal in-plane strains, set $\varepsilon_{22}=\varepsilon_{33}=\varepsilon$. The free-face condition becomes

$$
0=\sigma_{11}=C_{11}\varepsilon_{11}+(C_{12}+C_{13})\varepsilon
\quad\Rightarrow\quad
\varepsilon_{11}=-\frac{C_{12}+C_{13}}{C_{11}}\,\varepsilon. \tag{19}
$$

The two in-plane stresses follow by inserting (19) in Hooke's law:

$$
\begin{aligned}
\frac{\sigma_{22}}{\varepsilon}&=C_{11}+C_{13}-\frac{C_{12}(C_{12}+C_{13})}{C_{11}},\\
\frac{\sigma_{33}}{\varepsilon}&=C_{33}+C_{13}-\frac{C_{13}(C_{12}+C_{13})}{C_{11}}.
\end{aligned} \tag{20}
$$

These generally differ, so no single biaxial modulus describes this film.

## The electrical condition

Strain in a wurtzite film drives charge along $c$. Let $E_3$ be the change in electric field from the relaxed film, and let $D_3$ be the charge per unit original area that flows between its faces. The in-plane fields are zero for a uniform layer. With piezoelectric constants $e_{31},e_{33}$ and permittivity $\kappa$ at fixed strain,

$$
\begin{aligned}
\sigma_{11}&=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{33}-e_{31}E_3,\\
\sigma_{33}&=2C_{13}\varepsilon+C_{33}\varepsilon_{33}-e_{33}E_3,\\
D_3&=2e_{31}\varepsilon+e_{33}\varepsilon_{33}+\kappa E_3.
\end{aligned} \tag{21}
$$

If the faces are short-circuited, $E_3=0$ and the earlier results hold unchanged. If no charge can flow, $D_3=0$, and the third line gives $E_3=-(2e_{31}\varepsilon+e_{33}\varepsilon_{33})/\kappa$. Substitution in the first two lines restores the form of (10) and (11), with

$$
\begin{gathered}
C_{11}\to C_{11}+\frac{e_{31}^2}{\kappa},\qquad
C_{12}\to C_{12}+\frac{e_{31}^2}{\kappa},\\
C_{13}\to C_{13}+\frac{e_{31}e_{33}}{\kappa},\qquad
C_{33}\to C_{33}+\frac{e_{33}^2}{\kappa}.
\end{gathered} \tag{22}
$$

Formula (3) therefore holds in both cases, provided that its constants belong to the actual electrical condition.

The size of the change is clearer if $\varepsilon_{33}$ is eliminated first. Setting $\sigma_{33}=0$ in (21) gives $\varepsilon_{33}=R\varepsilon+e_{33}E_3/C_{33}$, with $R$ the short-circuit value. Define $p=2e_{31}+e_{33}R$ and $\kappa^*=\kappa+e_{33}^2/C_{33}$. Then

$$
D_3=p\varepsilon+\kappa^*E_3,\qquad
\sigma_{11}=M\varepsilon+\left(\frac{C_{13}e_{33}}{C_{33}}-e_{31}\right)E_3
=M\varepsilon-\frac p2E_3, \tag{23}
$$

where the last step uses $C_{13}/C_{33}=-R/2$. For $D_3=0$ the field is $E_3=-p\varepsilon/\kappa^*$, and the open-circuit modulus is

$$
M_D=M+\frac{p^2}{2\kappa^*}\ge M. \tag{24}
$$

The added energy density is $(M_D-M)\varepsilon^2=\tfrac12\kappa^*E_3^2$. It consists of the field energy $\tfrac12\kappa E_3^2$ and, by (16), the elastic energy $e_{33}^2E_3^2/(2C_{33})$ of the extra normal strain $e_{33}E_3/C_{33}$ that the field causes.

## A compressed film in numbers

Take a model wurtzite crystal with $C_{11}=360$, $C_{12}=140$, $C_{13}=100$ and $C_{33}=400$ GPa. Its relaxed lattice parameters are $a_f=6.00$ and $c_f=9.80$ bohr, and the substrate has $a_s=5.94$ bohr. From (4), $\varepsilon=(5.94-6.00)/6.00=-0.010$. With the faces short-circuited,

$$
\begin{aligned}
R&=-\frac{2(100)}{400}=-0.50,\\
M&=360+140-\frac{2(100)^2}{400}=500-50=450\ \text{GPa}.
\end{aligned} \tag{25}
$$

In Hartree atomic units the modulus is $450/29421=0.0153$ hartree/bohr$^3$. A numerical minimisation of the energy over all three free strains, for these constants and $C_{44}=100$ GPa, gives $M=450.0000$ GPa and $R=-0.50000$, in agreement with (25). The constant $C_{44}$ does not enter the result, because the normal shears vanish.

The normal strain is $(-0.50)(-0.010)=+0.0050$, so $c$ grows to $9.80\times1.0050=9.849$ bohr. The in-plane stress is $450\times(-0.010)=-4.5$ GPa, and the energy density is $M\varepsilon^2=45$ MJ/m$^3$. Blocking the normal strain at the same $\varepsilon$ would give $-5.0$ GPa and 50 MJ/m$^3$. Free expansion along the normal thus lowers both the stress magnitude and the energy by 10% of their blocked values.

For an $m$-plane film of the same crystal, (19) gives a strain ratio of $-240/360=-0.67$. The stresses per unit strain in (20) are 367 GPa across $c$ and 433 GPa along $c$. Using the $c$-plane value of 450 GPa would overestimate both, by 23% and 4% of the respective values.

Now let the $c$-plane film be open-circuited, with $e_{31}=-0.50$ and $e_{33}=1.00$ C/m$^2$ and a relative permittivity of 10. The replacements (22) give 362.82, 142.82, 94.35 and 411.29 GPa for $C_{11}$, $C_{12}$, $C_{13}$ and $C_{33}$. Hence

$$
\begin{aligned}
M_D&=362.82+142.82-\frac{2(94.35)^2}{411.29}\approx462\ \text{GPa},\\
R_D&=-\frac{2(94.35)}{411.29}=-0.459.
\end{aligned} \tag{26}
$$

At the same in-plane strain the stress is $-4.62$ GPa, a rise in magnitude of 2.7% over the short-circuit value. The normal field is $-0.165$ GV/m. Its sign follows from (23): here $p=2(-0.50)+1.00(-0.50)=-1.50$ C/m$^2$, so compression produces a positive polarization change of 0.015 C/m$^2$ under short circuit. Under open circuit a negative field opposes it.

For this model crystal, the electrical condition matters more when the stress is inferred from a measured $c$. A normal strain of 0.0050 implies $\varepsilon=-0.0100$ with $R=-0.50$, but $\varepsilon=-0.0109$ with $R_D=-0.459$. The corresponding stresses are $-4.5$ and about $-5.0$ GPa. At fixed $c$, the two changes in $R$ and $M$ add up to a difference of about 12% of the short-circuit stress. This comparison counts only the strain-induced field: it assumes that any field already present in the relaxed film is included in the reference $c_f$.

## Real films

Wurtzite films of GaN, AlN and ZnO are used in light emitters, transistors and acoustic resonators. The model's stiffnesses are of the size found in GaN, for which the biaxial modulus is roughly 450 to 480 GPa, depending on the set of constants used; ZnO is considerably softer. A coherent strain of 1% is large for a thick film, in which dislocations, or cracks if the film is in tension, can relieve the misfit. This breaks the assumption that the whole misfit is carried elastically. If dislocations remove half of the misfit in the example, the remaining average strain is $-0.005$. By linearity the average stress falls to $-2.25$ GPa, and the energy density of that average strain falls to one quarter, about 11 MJ/m$^3$. The local fields of the dislocations are not included in this estimate.

The open-circuit result also has a limited range. In the model film the strain-induced field alone changes the potential by 3.4 V, the band gap of GaN expressed in volts, over about 21 nm. In a much thicker film of such a semiconductor, charge can be expected to move between the faces and reduce the field. Mobile carriers from doping can also partly screen it. Since the stress in (23) is linear in $E_3$, a uniform field between zero and the open-circuit value gives a stress between $-4.50$ and $-4.62$ GPa in the model film. This range covers only the strain-induced field. Wurtzite crystals also have a spontaneous polarization, which the model leaves out. If strains are measured from zero-field lattice parameters and an uncompensated polarization $P_0$ is present, the open-circuit field in (23) becomes $E_3=-(P_0+p\varepsilon)/\kappa^*$. For $P_0=-0.029$ C/m$^2$, of the order usually quoted for GaN, the model film has $E_3=+0.15$ GV/m and a stress of $-4.39$ GPa, outside the range above, and a normal strain of 0.0050 would imply about $-4.0$ GPa. Nonlinear elasticity is a separate correction. Its relative size is proportional to $\varepsilon$ at leading order, with a coefficient that depends on third-order elastic constants as well as on the $C_{IJ}$; the present theory does not supply it.

## Computed results

```
C11 = 360.0 GPa
C12 = 140.0 GPa
C13 = 100.0 GPa
C33 = 400.0 GPa
C44 = 100.0 GPa
film a, relaxed = 6.000 bohr
substrate a = 5.940 bohr
film c, relaxed = 9.800 bohr
in-plane strain = -0.01000 (no unit)
relaxation term 2 C13^2/C33 = 50.00 GPa
biaxial modulus M = 450.00 GPa
atomic unit of pressure = 29421.02 GPa
biaxial modulus M = 0.015295 hartree/bohr^3
strain ratio R = -0.5000 (no unit)
normal strain = 0.00500 (no unit)
film c, strained = 9.849 bohr
in-plane stress = -4.500 GPa
energy density = 45.00 MJ/m^3
numerical energy minimum, M = 450.0000 GPa
numerical energy minimum, R = -0.50000 (no unit)
S11 + S12 = 2.22222 1/TPa
S13 = -0.55556 1/TPa
blocked normal strain: modulus = 500.00 GPa
blocked normal strain: stress = -5.000 GPa
blocked normal strain: energy density = 50.00 MJ/m^3
m-plane: strain ratio = -0.6667 (no unit)
m-plane: stress/strain across c = 366.67 GPa
m-plane: stress/strain along c = 433.33 GPa
e31 = -0.50 C/m^2
e33 = 1.00 C/m^2
e15 = -0.30 C/m^2
relative permittivity = 10.0 (no unit)
open circuit: C11 = 362.82 GPa
open circuit: C12 = 142.82 GPa
open circuit: C13 = 94.35 GPa
open circuit: C33 = 411.29 GPa
open circuit: M = 462.36 GPa
open circuit: R = -0.4588 (no unit)
open circuit: rise of M = 2.75 percent
open circuit: stress = -4.624 GPa
open circuit: normal field = -0.1648 GV/m
short circuit: polarization change = 0.0150 C/m^2
```
